# Copper Depletion and Void Incubation in Aluminium-Copper Lines

## Question

A long aluminium line containing a little copper carries a current density of magnitude \(j\). Electrons enter at the cathode end \(x=0\), which neither metal can cross, and move towards \(+x\). The electron wind drives both metals towards \(+x\), with effective charges of magnitude \(Z_c\) for copper and \(Z_a\) for aluminium. The resistivity is \(\rho\) and the atomic volume is \(\Omega\). The effective diffusivities \(D_c\) and \(D_a\) describe transport along grain boundaries, averaged over the line.

Assume that copper holds the aluminium still, so that aluminium moves only in the segment from which copper has been swept. Neglect the stress caused directly by the loss of copper atoms; part (b) gives the limit of this assumption. Tensile stress \(\sigma\) is positive. The initial stress is uniform along the line, and a void forms when the cathode stress has risen by \(\Delta\sigma\) above it. Temperature and all material parameters are independent of \(j\) unless stated otherwise.

For numbers, take these rough, rounded values for an accelerated test at 250 °C:

- \(T=523.15\) K, \(\rho=5.0\times10^{-8}\) Ω m, \(\Omega=1.66\times10^{-29}\) m³
- \(\Delta\sigma=200\) MPa, \(Z_a=4\), \(Z_c=7\)
- \(D_c=1.0\times10^{-15}\) m²/s, \(D_a=2.0\times10^{-15}\) m²/s, effective modulus \(B=50\) GPa
- \(j=10^{10}\) A/m², which is 1 MA/cm²

### (a) Find the copper drift speed, treating the edge of the copper-free segment as sharp.

**Answer.** The electric field has magnitude \(\rho j\), so the wind force on a copper atom is \(Z_ce\rho j\). The mobility is \(D_c/kT\) by the Einstein relation. Hence

\[
v=\frac{D_cZ_ce\rho j}{kT},\qquad s(t)=vt,
\]

where \(s\) is the swept length. Here \(\rho j=500\) V/m and \(kT/e=0.04508\) V, so

\[
v=\frac{10^{-15}\times7\times500}{0.04508}
=7.76\times10^{-11}\ \text{m/s}=0.280\ \text{µm/h}.
\]

### (b) Find the swept length at which a void can form, if aluminium stress relaxes quickly.

**Answer.** An atom added to a region under tension lowers the energy by \(\Omega\sigma\), so its chemical potential contains \(-\Omega\sigma\). The stress force is therefore \(+\Omega\,\partial\sigma/\partial x\), and the aluminium flux is

\[
N=\frac{D_a}{\Omega kT}\left(Z_ae\rho j+\Omega\frac{\partial\sigma}{\partial x}\right).
\]

Fast relaxation means \(N=0\) throughout the segment, so

\[
\frac{\partial\sigma}{\partial x}=-G,\qquad G=\frac{Z_ae\rho j}{\Omega}.
\]

Let \(q\) be the stress measured from its initial value. Linear elasticity relates it to the change in atomic concentration by \(\delta C=-q/(B\Omega)\). Aluminium cannot leave through \(x=0\) or enter the copper-bearing region, and newly swept material arrives with \(q=0\). Conservation therefore requires

\[
\int_0^s q\,dx=0,\qquad\text{so}\qquad q=G\left(\frac s2-x\right).
\]

The cathode gains half the total stress difference. Setting \(q(0)=Gs/2=\Delta\sigma\) gives the Blech length of the swept segment,

\[
L_c=\frac{2\Delta\sigma}{G}=\frac{2\Omega\Delta\sigma}{Z_ae\rho j}.
\]

The factor 2 belongs to a segment blocked at both ends.

Losing copper also removes atoms from the segment. If a copper atom occupies about the volume \(\Omega\), this raises the mean stress there by about \(Bc\), where \(c\) is the initial atomic fraction of copper. The formula for \(L_c\) therefore needs \(c\ll\Delta\sigma/B\), which is 0.4% here. At \(c=0.2\%\) the extra stress is already 100 MPa. For \(Bc<\Delta\sigma\), it replaces \(\Delta\sigma\) by \(\Delta\sigma-Bc\) in \(L_c\), which shortens the length but leaves it proportional to \(1/j\). The numbers below omit this effect. Numerically,

\[
L_c=\frac{6.64\times10^{-21}\ \text{J}}{3.204\times10^{-16}\ \text{N}}
=20.7\ \text{µm}.
\]

The product \(jL_c\) is about 2070 A/cm and does not depend on \(j\).

### (c) Show that the incubation time varies as the inverse square of the current density.

**Answer.** Incubation ends when \(s=L_c\). Therefore

\[
t_0=\frac{L_c}{v}
=\frac{2\Omega\Delta\sigma}{Z_ae\rho j}\,
\frac{kT}{D_cZ_ce\rho j}
=\frac{2\Omega\Delta\sigma\,kT}{Z_aZ_ce^2\rho^2D_c\,j^2}.
\]

One inverse power comes from the distance to be cleared and the other from the speed of clearing. In the example,

\[
t_0=\frac{20.72\ \text{µm}}{0.2795\ \text{µm/h}}=74\ \text{h},
\]

or 3.1 days. With the other parameters fixed, the time is 297 h at 0.5 MA/cm² and 18.5 h at 2 MA/cm². The time for later void growth is not included.

### (d) Aluminium stress takes time to relax. Find the first correction to \(t_0\), and decide whether the current exponent changes.

**Answer.** Conservation of atoms, \(\partial\delta C/\partial t=-\partial N/\partial x\), becomes

\[
\frac{\partial q}{\partial t}
=\kappa\frac{\partial}{\partial x}\left(\frac{\partial q}{\partial x}+G\right),
\qquad \kappa=\frac{D_aB\Omega}{kT}.
\]

At \(x=0\), zero flux requires \(q_x+G=0\). Differentiating \(\int_0^s q\,dx=0\) gives the condition at the moving end:

\[
vq(s,t)+\kappa\,[q_x(s,t)+G]=0.
\]

Write \(q=G(s/2-x)+q_1\), with \(q_1\) small. To first order in \(1/\kappa\), the time derivative comes from the leading term:

\[
\kappa\,q_{1,xx}=\frac{Gv}{2}.
\]

Since \(q_{1,x}(0)=0\), two integrations give \(q_1=Gvx^2/(4\kappa)+A\). The integral of \(q_1\) over the segment must vanish, so \(A=-Gvs^2/(12\kappa)\). The moving-end condition also holds, because its two first-order terms are \(-Gvs/2\) and \(+Gvs/2\). The cathode stress rise is

\[
q(0)=\frac{Gs}{2}\left(1-\frac{vs}{6\kappa}\right).
\]

Equating this to \(\Delta\sigma=GL_c/2\) and solving to first order gives

\[
s\simeq L_c\left(1+\frac{vL_c}{6\kappa}\right),\qquad
t\simeq t_0\left(1+\frac{vL_c}{6\kappa}\right).
\]

The product \(vL_c\) is independent of \(j\), so the exponent is unchanged at this order. The full problem leads to the same conclusion. With \(x=L_c\xi\), \(t=t_0\tau\) and \(q=\Delta\sigma S\), it becomes

\[
S_\tau=\frac{\kappa}{vL_c}\,\partial_\xi(S_\xi+2),\qquad 0<\xi<\tau,
\]

with \(S_\xi=-2\) at \(\xi=0\) and \(S+(\kappa/vL_c)(S_\xi+2)=0\) at \(\xi=\tau\). No current remains in these equations, so the nucleation value of \(\tau\) is independent of current.

Here \(\kappa=2.30\times10^{-13}\) m²/s, and the delay is 0.12% of \(t_0\). Numerical integration of the moving-boundary equation gives the same value. If \(\kappa\) is made 100 times smaller, the computed delay grows to 11.7%, while the exponent fitted between 0.5 and 2 MA/cm² remains 2.000.

### (e) Copper also diffuses. Let incubation end when the copper concentration at \(L_c\) falls to a fraction \(\theta\) of its initial value. What happens to the exponent and to the prefactor?

**Answer.** Let \(u\) be the copper concentration divided by its initial value. Then

\[
u_t=D_cu_{xx}-vu_x,\qquad vu-D_cu_x=0\ \text{at}\ x=0,\qquad u(x,0)=1.
\]

This neglects the force that the aluminium stress gradient exerts on copper in the segment where aluminium moves. For fast stress relaxation that force is also proportional to \(j\), so including it would change the prefactor but not the exponent.

In the scaled variables of part (d),

\[
u_\tau=\frac1P u_{\xi\xi}-u_\xi,\qquad
P=\frac{vL_c}{D_c}=\frac{2\Omega\Delta\sigma\,Z_c}{Z_akT}.
\]

The scaled cathode condition is \(u-u_\xi/P=0\), and the criterion is \(u(1,\tau)=\theta\). Its solution is a number \(F(P,\theta)\) without \(j\), so

\[
t_{\rm inc}=F(P,\theta)\,t_0\propto j^{-2}.
\]

To find \(F\), use \(y=vx/D_c\) and \(r=v^2t/D_c\), so that \(u_r=u_{yy}-u_y\). The scaled flux \(w=u-u_y\) obeys the same equation, starts at 1 and vanishes at \(y=0\). With

\[
p=\frac{r-y}{2\sqrt r},\qquad b=\frac{r+y}{2\sqrt r},
\]

the solution is

\[
w=\tfrac12\operatorname{erfc}(p)-\tfrac12e^y\operatorname{erfc}(b).
\]

The first term is a diffusing step carried at unit speed. The second is its image: substituting \(e^yg\) gives \(g_r=g_{yy}+g_y\), a diffusing step carried the other way. The two terms cancel at \(y=0\).

Since \(e^{y-b^2}=e^{-p^2}\), differentiation gives

\[
w_y=\frac{e^{-p^2}}{\sqrt{\pi r}}-\tfrac12e^y\operatorname{erfc}(b).
\]

Conservation, \(u_r=-w_y\), then determines the concentration:

\[
u(y,r)=1-\int_0^r w_y(y,r')\,dr'.
\]

At \(x=L_c\) we have \(y=P\), and at \(t=Ft_0\) we have \(r=PF\). Thus \(F\) is the root of \(u(P,PF)=\theta\).

For the example, \(P=1.61\). Diffusion is comparable with drift over the Blech length, and the copper edge is not sharp. With \(\theta=0.10\), \(F=3.5\), so

\[
t_{\rm inc}=3.505\times74.14\ \text{h}=260\ \text{h}.
\]

The factor is 1.13 for \(\theta=0.50\) and 7.6 for \(\theta=0.01\). The threshold is an assumed criterion; a theory of aluminium mobility at partial copper coverage would be needed to derive it. A separate finite-volume solution with \(\theta=0.10\) gives 1039, 260 and 65 h at 0.5, 1 and 2 MA/cm², again with exponent 2.000. For \(P=200\) and \(\theta=0.50\), \(F=1.000\), which recovers the sharp-front result.

### (f) How long must a finite line be for the criterion in part (e) to be met in the steady state?

**Answer.** If copper is also blocked at the anode \(x=L\), the steady flux is zero everywhere. Thus \(u_x=vu/D_c\), and \(u=Ae^{vx/D_c}\). Conservation of copper gives

\[
A\frac{D_c}{v}\left(e^X-1\right)=L,\qquad X=\frac{vL}{D_c},
\]

so \(A=X/(e^X-1)\), and the steady copper fraction at the Blech length is

\[
u(L_c)=\frac{Xe^P}{e^X-1}.
\]

This falls as \(L\) increases. Setting it equal to \(\theta=0.10\) gives \(L_{\min}=73\) µm at 1 MA/cm², well above \(L_c\). This holds only if all the copper stays dissolved, although its steady level at the anode is 5.7 times the initial one. If copper precipitates there instead, less of it remains in solution to diffuse back, and a shorter line is enough. In simulations, a line 5% shorter settles at a copper fraction of 0.126 and does not meet the criterion. A line 5% longer meets it after 343 h, compared with 260 h for a long line.

At fixed \(P\) and \(\theta\), the required \(X\) is fixed, so \(L_{\min}\propto1/j\). A line of fixed length can therefore satisfy the inverse-square law at high current and depart from it as the current is lowered.

### (g) Estimate the effects of Joule heating and copper precipitates. Take \(E=0.80\) eV for copper diffusion, a metal thickness \(h=0.5\) µm, and an oxide of thickness \(d=1.0\) µm and thermal conductivity \(K=1.2\) W/(m K). Suppose that precipitates keep the dissolved copper at 40% of the initial total until they are exhausted.

**Answer.** For heat flowing straight down through the oxide,

\[
\Delta T=\frac{j^2\rho hd}{K}.
\]

Let \(T\) now be the heated line temperature, with the substrate temperature, \(\rho\), the effective charges and \(\Delta\sigma\) held fixed, so that \(L_c\) still varies as \(1/j\). Then \(t_0\propto T e^{E/kT}j^{-2}\). Since \(dT/d\ln j=2\Delta T\), the local exponent is

\[
n=-\frac{d\ln t_0}{d\ln j}
=2+2\Delta T\left(\frac{E}{kT^2}-\frac1T\right).
\]

At 1 MA/cm², \(\Delta T=2.1\) K and \(n=2.13\). At 3 MA/cm², \(\Delta T=19\) K and \(n=3.1\). A high-current test thus needs a temperature correction before its current exponent is interpreted. Lateral heat spreading, omitted here, would reduce the heating.

For precipitates, neglect diffusion and let \(f\) be the dissolved fraction. Clearing a length \(s\) removes an amount proportional to \(s\), while the copper flux is proportional to \(fv\). Hence \(ds/dt=fv\), and the time is \(t_0/f\). For \(f=0.40\), this is \(2.5t_0\), about 185 h. A constant \(f\) leaves the current exponent at 2, but slow precipitate dissolution would break this estimate.

**Comparison with a real line.** The temperature and current represent an accelerated test, hotter than ordinary circuit operation. The effective diffusivity depends strongly on grain structure, and \(t_0\) is inversely proportional to \(D_c\), so the calculated hours are not a lifetime prediction. Real lines also break the sharp-front and fully dissolved-copper assumptions; for the values used here, these separately change the sharp-front time by factors of 3.5 (at \(\theta=0.10\)) and 2.5. The two factors should not be multiplied, because the precipitate estimate neglects diffusion. The inverse-square dependence is more robust than the absolute time, provided that temperature, nucleation stress and transport parameters stay fixed, any precipitates dissolve quickly and the line is long enough. The numerical output below gives the remaining intermediate values.

## Computed results

```
INPUTS (rough, rounded)
temperature: 523.15 K
resistivity: 5.00 microohm cm
atomic volume: 0.0166 nm^3
stress rise for a void: 200 MPa
effective charge magnitudes Al, Cu: 4.0, 7.0
effective diffusivities Cu, Al: 1.0e-15, 2.0e-15 m^2/s
effective modulus: 50 GPa
activation energy: 0.80 eV
SHARP COPPER FRONT
thermal energy kT: 0.04508 eV
Blech product: 2072 A/cm
j = 0.5 MA/cm^2: Blech length 41.44 um
  copper speed: 0.1397 um/h
  sharp-front time: 296.56 h
  time with copper diffusion: 1039.4 h
j = 1.0 MA/cm^2: Blech length 20.72 um
  copper speed: 0.2795 um/h
  sharp-front time: 74.14 h
  time with copper diffusion: 259.9 h
j = 2.0 MA/cm^2: Blech length 10.36 um
  copper speed: 0.5590 um/h
  sharp-front time: 18.54 h
  time with copper diffusion: 65.0 h
reference sharp-front time: 3.09 days
COPPER DIFFUSION
drift-to-diffusion number P: 1.609
copper threshold theta: 0.10
time factor F at theta 0.50: 1.130
time factor F at theta 0.10: 3.505
time factor F at theta 0.01: 7.562
F at P = 200, theta = 0.50: 1.0000
fitted current exponent: 2.0000
minimum line length at 1 MA/cm^2: 72.7 um
copper fraction at L_c, line 5% shorter: 0.1261
threshold time, line 5% longer: 342.6 h
ALUMINIUM STRESS LAG
stress diffusivity: 2.298e-13 m^2/s
predicted relative delay: 0.117 %
simulated relative delay: 0.117 %
delay with 100 times slower relaxation: 11.70 %
current exponent in that slow case: 2.0000
JOULE HEATING AND PRECIPITATES
metal, oxide thickness: 0.5, 1.0 um
oxide thermal conductivity: 1.2 W/(m K)
j = 1 MA/cm^2: heating 2.08 K, local exponent 2.132
j = 3 MA/cm^2: heating 18.75 K, local exponent 3.116
dissolved copper fraction: 0.40
simulated precipitate delay factor: 2.505
```
